# Thickness of a Rotating Wafer in an Exponentially Depleting Growth Field: verification in Python

```python
"""
Result under test: a growth rate G0*exp(-x/L), fixed in the laboratory, gives a
wafer turning about its centre the thickness G0*T*I0(r/L) after whole turns.
x: distance along the gas flow from the rotation axis; r: radius on the wafer;
L: depletion length; T: growth time; I0: modified Bessel function of order zero.
For plug flow U in a channel of height H with an absorbing floor and a closed
ceiling, L = 4*U*H**2/(pi**2*D), where D is the diffusivity of the precursor.
Internal units are SI. Input values are rough typical ones for gallium-limited
growth of gallium arsenide from trimethylgallium in hydrogen.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import i0, i0e, i1

# ---------------------------------------------------------------- inputs
T_hot, T_ceiling = 900.0, 600.0            # K
torr = const.torr
pressure, p_gallium = 76 * torr, 0.010 * torr
height, speed = 0.020, 3.0                 # m, m/s
R, x_centre = 0.050, 0.200                 # wafer radius, distance from inlet edge
D_ref, D_power = 0.4e-4, 1.75              # m2/s at 300 K and 760 Torr
lattice = 5.65e-10                         # m, four Ga atoms per cubic cell
rpm, whole_turns, left_over = 12.0, 360, 0.5
soret = 1.0                                # thermal diffusion factor
viscosity = 1.9e-5                         # Pa s, hot hydrogen
mass_precursor = 115 * const.atomic_mass
offset = 0.001                             # m, off-centre mounting

# ---------------------------------------------------------------- model
D = D_ref * (T_hot / 300) ** D_power * (760 * torr / pressure)
L = 4 * speed * height**2 / (np.pi**2 * D)
s = R / L
n_inlet = p_gallium / (const.k * T_hot)
volume_per_Ga = lattice**3 / 4
rate_scale = 2 * D * n_inlet / height * volume_per_Ga
G0 = rate_scale * np.exp(-x_centre / L)
turns = whole_turns + left_over
time = turns * 60 / rpm
h0 = G0 * time
odd_squares = (2 * np.arange(30) + 1.0) ** 2


def circle_average(field, radius):
    """Average of field(x, y) over a circle about the rotation axis."""
    return quad(lambda a: field(radius * np.cos(a), radius * np.sin(a)),
                0, 2 * np.pi, epsabs=1e-12, epsrel=1e-12)[0] / (2 * np.pi)


def exponential_field(x, y):
    return np.exp(-x / L)


# Circle average against the Bessel function, also far beyond small r/L
for radius in (0.3 * R, R, 2 * L, 5 * L):
    assert np.isclose(circle_average(exponential_field, radius),
                      i0(radius / L), rtol=1e-9)

# Cosine averages that build the series
angle = sp.symbols("angle", real=True)
for power in range(1, 7):
    average = sp.integrate(sp.cos(angle) ** power, (angle, 0, 2 * sp.pi)) / (2 * sp.pi)
    k = power // 2
    expected = 0 if power % 2 else sp.factorial(power) / (4**k * sp.factorial(k) ** 2)
    assert sp.simplify(average - expected) == 0

# Quadratic residue and quartic correction, from the averaged field itself
small = 0.1 * L
bowl = circle_average(exponential_field, small) - 1
assert np.isclose(bowl / (small / L) ** 2, 0.25, atol=0.001)
quartic = (circle_average(exponential_field, R) - 1 - s**2 / 4) / s**4
assert np.isclose(quartic, 1 / 64, rtol=s**2 / 30)

# Wafer mean, by area integration of the circle averages
mean_factor = 2 * i1(s) / s
area_mean = quad(lambda r: 2 * r / R**2 * circle_average(exponential_field, r), 0, R)[0]
assert np.isclose(area_mean, mean_factor, rtol=1e-8)

# Lateral variation: partial and complete cancellation of the bowl
for q in (0.5 / L, 1.0 / L):
    numeric = circle_average(lambda x, y: np.exp(-x / L) * np.cos(q * y), R)
    assert np.isclose(numeric, i0(R * np.sqrt(1 / L**2 - q**2)), atol=1e-10)


def deposited_deviation(extra_turn):
    """Largest departure from I0 at the rim, by explicit stepwise deposition."""
    steps_per_turn = 200
    count = int(round((whole_turns + extra_turn) * steps_per_turn))
    path = (np.arange(count) + 0.5) * 2 * np.pi / steps_per_turn
    starts = np.arange(72) * 2 * np.pi / 72
    film = np.array([np.mean(np.exp(-s * np.cos(path + a))) for a in starts])
    return np.max(np.abs(film - i0(s)))


assert deposited_deviation(0.0) < 1e-10
deviations = {}
for f in (0.25, 0.5, 0.75):
    deviations[f] = deposited_deviation(f)
    law = s * np.sin(np.pi * f) / (np.pi * (whole_turns + f))
    # the law is the leading order in s, so the next order sets the tolerance
    assert abs(deviations[f] / law - 1) < 0.25 * s
assert deviations[0.5] > max(deviations[0.25], deviations[0.75])


# ------------------------------------------------- channel, finite volumes
def channel_modes(conductance, flow, cells=400):
    """Decay constants in units D/(U*H**2) and modes of the channel equation."""
    faces = np.arange(cells) / cells
    centres = (np.arange(cells) + 0.5) / cells
    g = conductance(faces) * cells**2
    g[0] *= 2                               # wall lies half a cell away
    diagonal = g + np.append(g[1:], 0.0)    # no flux through the ceiling
    weight = flow(centres)
    return eigh_tridiagonal(diagonal / weight,
                            -g[1:] / np.sqrt(weight[:-1] * weight[1:]))


decay_plug, modes_plug = channel_modes(np.ones_like, np.ones_like)
length_unit = speed * height**2 / D
assert np.isclose(length_unit / decay_plug[0], L, rtol=1e-5)
amplitudes = 2 * modes_plug.shape[0] * modes_plug[0] * modes_plug.sum(axis=0)


def numeric_flux(x):
    """Wall flux in units D*n_inlet/H for a uniform inlet."""
    return np.sum(amplitudes * np.exp(-decay_plug * x / length_unit))


for x in (0.02, 0.06, x_centre):
    series = 2 * np.sum(np.exp(-odd_squares * x / L))
    assert np.isclose(numeric_flux(x), series, rtol=1e-4)


def rotated_series(r):
    return np.sum(i0e(odd_squares * r / L)
                  * np.exp(odd_squares * (r - x_centre) / L))


entrance_residue = rotated_series(R) / rotated_series(0.0) - 1
ring = (np.arange(128) + 0.5) * 2 * np.pi / 128
ring_flux = np.mean([numeric_flux(x_centre + R * np.cos(a)) for a in ring])
assert abs(ring_flux / numeric_flux(x_centre) - 1 - entrance_residue) < 1e-5


# ------------------------------- parabolic flow, cold ceiling, thermal diffusion
def decay_volumes(t_top, factor):
    """Slowest decay; the thermal diffusion flux is absorbed in the weights."""
    def t(z):
        return 1 + (t_top - 1) * z

    def flow(z):
        mass_flow = 6 * z * (1 - z) / t(z)
        return mass_flow / np.mean(mass_flow) * t(z) ** (-factor)

    return channel_modes(lambda z: t(z) ** (D_power - 1 - factor), flow)[0][0]


def decay_shooting(t_top, factor):
    """Same decay from the flux equation with thermal diffusion written out."""
    slope = t_top - 1
    norm = quad(lambda z: 6 * z * (1 - z) / (1 + slope * z), 0, 1)[0]

    def ceiling_flux(decay):
        def rhs(z, state):
            fraction, flux = state
            t = 1 + slope * z
            return [flux / t ** (D_power - 1) - factor * fraction * slope / t,
                    -decay * 6 * z * (1 - z) / (t * norm) * fraction]
        return solve_ivp(rhs, (0, 1), [0.0, 1.0], rtol=1e-8, atol=1e-10).y[1, -1]

    return brentq(ceiling_flux, 0.1, 10)


cases = {"parabolic flow": (1.0, 0.0),
         "and cold ceiling": (T_ceiling / T_hot, 0.0),
         "and thermal diffusion": (T_ceiling / T_hot, soret)}
lengths = {}
for name, (t_top, factor) in cases.items():
    decay = decay_volumes(t_top, factor)
    assert np.isclose(decay, decay_shooting(t_top, factor), rtol=2e-4)
    lengths[name] = length_unit / decay
ordered = list(lengths.values())
assert ordered[0] < ordered[1] < ordered[2]

# Axial diffusion: D*q**2 + U*q - D*(pi/2H)**2 = 0 for decay exp(-q*x)
roots = np.roots([D, speed, -D * (np.pi / (2 * height)) ** 2])
L_axial = 1 / np.max(roots.real)
assert abs(L_axial - L - D / speed) < 2 * (D / speed) ** 2 / L

# Design for a rim excess of one per cent in the slowest mode alone; entrance
# modes, which grow with L at a fixed distance from the inlet edge, are left out
target = 0.01
L_needed = R / brentq(lambda u: i0(u) - 1 - target, 1e-6, 2)
assert np.isclose(L_needed, R / (2 * np.sqrt(target)), rtol=target)
speed_needed = speed * L_needed / L

# Off-centre mounting: difference between opposite rims
tilt = i0((R + offset) / L) - i0((R - offset) / L)
assert np.isclose(tilt, R * offset / L**2, rtol=s**2 / 4)

density = pressure * 2.016e-3 / (const.R * T_hot)
reynolds = density * speed * height / viscosity
richardson = const.g * height * (T_hot - T_ceiling) / T_hot / speed**2
rim_speed = 2 * np.pi * rpm / 60 * R
impact_speed = np.sqrt(const.k * T_hot / (2 * np.pi * mass_precursor))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("susceptor and gas temperature", T_hot, "K")
show("total pressure", pressure / torr, "Torr")
show("inlet trimethylgallium pressure", p_gallium / torr, "Torr")
show("channel height", height * 1e3, "mm")
show("mean gas speed, hot", speed, "m/s")
show("wafer radius R", R * 1e3, "mm")
show("hot leading edge to wafer centre", x_centre * 1e3, "mm")
show("diffusivity at 300 K, 760 Torr", D_ref * 1e4, "cm2/s")
show("temperature exponent of diffusivity", D_power)
show("film lattice constant", lattice * 1e10, "angstrom")
show("rotation", rpm, "turns/min")
show("number of turns", turns)
print("RESULTS OF THE MODEL")
show("diffusivity at growth", D * 1e4, "cm2/s")
show("depletion length L", L * 1e3, "mm")
show("R/L", s)
show("film volume per Ga atom", volume_per_Ga * 1e30, "angstrom^3")
show("growth rate at centre", G0 * 1e9, "nm/s")
show("growth time", time, "s", 5)
show("thickness at centre", h0 * 1e9, "nm")
show("static thickness, upstream rim", h0 * np.exp(s) * 1e9, "nm")
show("static thickness, downstream rim", h0 * np.exp(-s) * 1e9, "nm")
show("rotated thickness, half radius", h0 * i0(s / 2) * 1e9, "nm")
show("rotated thickness, rim", h0 * i0(s) * 1e9, "nm")
show("rotated thickness, wafer mean", h0 * mean_factor * 1e9, "nm")
show("static rim-to-rim spread over centre", 200 * np.sinh(s), "%")
show("rotated rim excess, I0 - 1", 100 * (i0(s) - 1), "%")
show("rotated rim excess, quadratic term", 100 * s**2 / 4, "%")
show("L needed for 1 % rim excess, slowest mode alone", L_needed * 1e3, "mm")
show("gas speed needed for 1 % rim excess, slowest mode alone", speed_needed, "m/s")
print("NEGLECTED EFFECTS (rim excesses from the slowest mode unless entrance modes are named)")
show("assumed ceiling temperature", T_ceiling, "K")
show("assumed thermal diffusion factor", soret)
for name, value in lengths.items():
    show("L with " + name, value * 1e3, "mm")
    show("rim excess with " + name, 100 * (i0(R / value) - 1), "%")
show("L with axial diffusion, plug flow", L_axial * 1e3, "mm")
show("rim excess with entrance modes", 100 * entrance_residue, "%")
show("tilt amplitude from the half turn left over", 100 * deviations[0.5], "%", 3)
show("assumed off-centre mounting", offset * 1e3, "mm")
show("rim-to-rim difference from off-centre mounting", 100 * tilt, "%", 3)
show("lateral droop at y = R that cancels the bowl", 100 * (1 - np.cos(s)), "%", 3)
show("wafer rim speed over gas speed", rim_speed / speed, "", 3)
show("Reynolds number", reynolds, "", 2)
show("buoyancy over inertia (Richardson number)", richardson, "", 2)
show("sticking where surface and gas resistances match",
     D / height / impact_speed, "", 2)
print("no test failed")
```

Output:

```
INPUTS (rough typical values)
susceptor and gas temperature: 900 K
total pressure: 76 Torr
inlet trimethylgallium pressure: 0.01 Torr
channel height: 20 mm
mean gas speed, hot: 3 m/s
wafer radius R: 50 mm
hot leading edge to wafer centre: 200 mm
diffusivity at 300 K, 760 Torr: 0.4 cm2/s
temperature exponent of diffusivity: 1.75
film lattice constant: 5.65 angstrom
rotation: 12 turns/min
number of turns: 360.5
RESULTS OF THE MODEL
diffusivity at growth: 27.35 cm2/s
depletion length L: 177.8 mm
R/L: 0.2812
film volume per Ga atom: 45.09 angstrom^3
growth rate at centre: 0.4297 nm/s
growth time: 1802.5 s
thickness at centre: 774.5 nm
static thickness, upstream rim: 1026 nm
static thickness, downstream rim: 584.6 nm
rotated thickness, half radius: 778.3 nm
rotated thickness, rim: 789.9 nm
rotated thickness, wafer mean: 782.2 nm
static rim-to-rim spread over centre: 56.99 %
rotated rim excess, I0 - 1: 1.987 %
rotated rim excess, quadratic term: 1.977 %
L needed for 1 % rim excess, slowest mode alone: 250.3 mm
gas speed needed for 1 % rim excess, slowest mode alone: 4.224 m/s
NEGLECTED EFFECTS (rim excesses from the slowest mode unless entrance modes are named)
assumed ceiling temperature: 600 K
assumed thermal diffusion factor: 1
L with parabolic flow: 180.5 mm
rim excess with parabolic flow: 1.927 %
L with and cold ceiling: 203.8 mm
rim excess with and cold ceiling: 1.511 %
L with and thermal diffusion: 235.7 mm
rim excess with and thermal diffusion: 1.128 %
L with axial diffusion, plug flow: 178.7 mm
rim excess with entrance modes: 2.016 %
tilt amplitude from the half turn left over: 0.0251 %
assumed off-centre mounting: 1 mm
rim-to-rim difference from off-centre mounting: 0.16 %
lateral droop at y = R that cancels the bowl: 3.93 %
wafer rim speed over gas speed: 0.0209
Reynolds number: 8.6
buoyancy over inertia (Richardson number): 0.0073
sticking where surface and gas resistances match: 0.0013
no test failed
```
